**Camel's back at the zincblende X point: two-band and plane-wave tests**

The program tests the condition $\Delta<\Delta_c=P^2/A$ for a lower band with a maximum at X between two minima. Here $\Delta$ is the splitting of the two X states, $P$ their linear momentum coupling and $A$ their common curvature. For three parameter sets it asserts that numerical diagonalization reproduces the threshold, the position and depth of the minima, the longitudinal masses and the quartic band at threshold. A plane-wave crystal with round form factors is used to assert the momentum selection rules, the linear crossing in the diamond limit and the curvature of the lower band at X. Further assertions cover the low-temperature partition function, the count of states below the hump and the Landau–Zener probability. For rough parameters in the regime of gallium phosphide, the output gives $\Delta_c=0.43$ eV and minima 3.8 meV below X. Opposite 5 % shifts of the two curvatures change this depth to 2.4 or 5.4 meV. In the plane-wave crystal the camel's back is present at the two smaller antisymmetric strengths and absent at the two larger ones. The absence includes unit scale, where the cell and form factors are close to those of gallium phosphide, so this crystal does not reproduce the camel's back of the two-band example.

## Verification by program

```python
"""Camel's back at the zincblende X point.
Result under test: the lower band of
    H(k) = A k^2 + (D/2) sigma_z + P k sigma_x
has a maximum at k = 0 between two minima if and only if D < Dc = P^2/A.
k: wavenumber from X along Gamma-X; A: common curvature, hbar^2/(2 m_A);
P: momentum coupling; D: splitting of the two states at X.
The two-band part uses eV and nm. A plane-wave crystal with round model form
factors (Hartree atomic units) tests the origin of the two-band Hamiltonian.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
KB = const.k / const.e                                  # eV/K
HA = const.physical_constants["Hartree energy in eV"][0]


def lower_band(k, a_low, a_up, p, d):
    """Lowest eigenvalue by diagonalization; the curvatures may differ."""
    k = np.asarray(k, dtype=float)
    h = np.zeros(k.shape + (2, 2))
    h[..., 0, 0] = a_up * k**2 + d / 2
    h[..., 1, 1] = a_low * k**2 - d / 2
    h[..., 0, 1] = h[..., 1, 0] = p * k
    return np.linalg.eigvalsh(h)[..., 0]


def find_minimum(a_low, a_up, p, d):
    """Position of the minimum for k >= 0 and its depth below X."""
    res = minimize_scalar(lambda k: float(lower_band(k, a_low, a_up, p, d)),
                          bounds=(0, p / min(a_low, a_up)), method="bounded",
                          options={"xatol": 1e-10})
    return res.x, float(lower_band(0, a_low, a_up, p, d)) - res.fun


def second_derivative(k, a, p, d, h=0.01):
    e = lower_band([k - h, k, k + h], a, a, p, d)
    return (e[0] - 2 * e[1] + e[2]) / h**2


# ---------- two-band formulas against numerical diagonalization ----------
mass_a, coupling, splitting = 0.9, 0.135, 0.35
mass_t, lattice = 0.25, 0.545
curv = HB / mass_a
for a, p, d in [(curv, coupling, splitting), (0.06, 0.15, 0.10),
                (0.05, 0.12, 0.20)]:
    dc = p**2 / a
    k_formula = p / (2 * a) * np.sqrt(1 - (d / dc)**2)
    k_num, depth_num = find_minimum(a, a, p, d)
    assert abs(k_num - k_formula) < 1e-5
    assert abs(depth_num - (dc - d)**2 / (4 * dc)) < 1e-10
    curvature_min = second_derivative(k_formula, a, p, d)
    assert abs(curvature_min / (2 * a * (1 - (d / dc)**2)) - 1) < 2e-3
    curvature_x = second_derivative(0, a, p, d)
    assert abs(curvature_x / (2 * a * (1 - dc / d)) - 1) < 2e-3
    k_return = brentq(lambda k: float(lower_band(k, a, a, p, d)) + d / 2,
                      k_formula, 2 * p / a)
    assert abs(k_return - np.sqrt(p**2 - a * d) / a) < 1e-8
    # threshold found by asking whether a nearby point lies below X
    threshold = brentq(lambda x: float(lower_band(0.02, a, a, p, x)) + x / 2,
                       0.5 * dc, 1.5 * dc)
    assert abs(threshold - dc) < 1e-4     # finite test point shifts it slightly
    # at and above threshold X is the minimum; at threshold it is quartic
    grid = np.linspace(0.05, 2 * p / a, 400)
    for x in (dc, 1.1 * dc):
        assert np.all(lower_band(grid, a, a, p, x) > -x / 2)
    quartic = (float(lower_band(0.1, a, a, p, dc)) + dc / 2) / 0.1**4
    assert abs(quartic / (p**4 / dc**3) - 1) < 0.02   # next order of series

# ---------- plane-wave crystal: where the two-band form comes from ----------
cell = 10.3                                  # bohr
gunit = 2 * np.pi / cell
SYM = {3: -0.22, 8: 0.04, 11: 0.07}          # Ry
ANTI = {3: 0.10, 4: 0.06, 11: 0.02}          # Ry
waves = []
for i in range(-6, 7):
    for j in range(-6, 7):
        for l in range(-6, 7):
            same_parity = (i - j) % 2 == 0 and (j - l) % 2 == 0
            if same_parity and i * i + j * j + (l + 1)**2 <= 20.5:
                waves.append((i, j, l + 1))   # wavevector X + G
waves = np.array(waves)
diff = waves[:, None, :] - waves[None, :, :]
length2 = (diff**2).sum(axis=2)
phase = np.pi / 4 * diff.sum(axis=2)
v_sym = np.zeros(length2.shape)
v_anti = np.zeros(length2.shape)
for g2, value in SYM.items():
    v_sym[length2 == g2] = value / 2          # Ry to hartree
for g2, value in ANTI.items():
    v_anti[length2 == g2] = value / 2


def crystal(kz, scale):
    q = waves * gunit + np.array([0, 0, kz])
    return (np.diag((q**2).sum(axis=1) / 2) + v_sym * np.cos(phase)
            + 1j * scale * v_anti * np.sin(phase))


def crystal_band(kz, scale, n=4):
    return np.linalg.eigvalsh(crystal(kz, scale))[n]


def pair_parameters(scale):
    """Splitting, coupling and remote-band curvatures of the X pair."""
    e, u = np.linalg.eigh(crystal(0, scale))
    mom = [u.conj().T @ (waves[:, c, None] * gunit * u) for c in range(3)]
    remote = [m for m in range(len(e)) if m not in (4, 5)]
    a_pair = [0.5 + sum(abs(mom[2][m, n])**2 / (e[n] - e[m]) for m in remote)
              for n in (4, 5)]
    return e, mom, e[5] - e[4], abs(mom[2][4, 5]), a_pair[0], a_pair[1]


# diamond limit: degenerate pair that crosses linearly
e0, mom0 = pair_parameters(0.0)[:2]
assert e0[5] - e0[4] < 1e-9
slopes = np.linalg.eigvalsh(mom0[2][4:6, 4:6])
step = 1e-3
slope_fd = (crystal_band(step, 0, 5) - crystal_band(step, 0, 4)) / (2 * step)
assert abs(slopes[0] + slopes[1]) < 1e-8
assert slopes[1] > 0.01 and abs(slope_fd - slopes[1]) < 1e-4
near = pair_parameters(0.01)
assert abs(near[4] - near[5]) < 0.02         # common curvature near diamond

crystal_rows = []
for scale in (0.25, 0.5, 1.0, 2.0):
    e, mom, d, p, a_low, a_up = pair_parameters(scale)
    assert p > 0.01
    for n in (4, 5):
        assert abs(mom[2][n, n]) < 1e-8      # no linear diagonal term
    for c in (0, 1):
        assert np.max(abs(mom[c][4:6, 4:6])) < 1e-8
    h = 5e-4
    base = crystal_band(0, scale)
    f1 = (crystal_band(h, scale) - base) / h**2
    f2 = (crystal_band(2 * h, scale) - base) / (2 * h)**2
    direct = (4 * f1 - f2) / 3
    predicted = a_low - p**2 / d
    assert abs(direct - predicted) < 1e-4 * max(1, abs(predicted))
    res = minimize_scalar(lambda k: crystal_band(k, scale),
                          bounds=(0, 0.25 * gunit), method="bounded",
                          options={"xatol": 1e-7})
    hump_full = max(0.0, base - res.fun) * HA * 1e3
    a_mean = (a_low + a_up) / 2
    dc = p**2 / a_mean
    hump_two = (dc - d)**2 / (4 * dc) * HA * 1e3 if d < dc else 0.0
    crystal_rows.append((scale, d * HA, 2 * a_low, 2 * a_up,
                         p**2 / (a_low * d), hump_full, hump_two))

# ---------- worked example and neglected effects ----------
crit = coupling**2 / curv
ratio = splitting / crit
k0 = coupling / (2 * curv) * np.sqrt(1 - ratio**2)
k1 = np.sqrt(coupling**2 - curv * splitting) / curv
depth = (crit - splitting)**2 / (4 * crit)
mass_min = mass_a / (1 - ratio**2)
mass_x = mass_a / (1 - 1 / ratio)

kgrid = np.linspace(-5, 5, 20001)
egrid = lower_band(kgrid, curv, curv, coupling, splitting)
egrid = egrid + splitting / 2 + depth        # measured from the minima


def thermal_ratio(temp):
    """Longitudinal partition function over that of two parabolic wells."""
    kt = KB * temp
    full = np.exp(-egrid / kt).sum() * (kgrid[1] - kgrid[0])
    return full / (2 * np.sqrt(np.pi * kt * mass_min / HB))


assert abs(thermal_ratio(2.0) - 1) < 0.03    # wells are parabolic when cold

curv_t = HB / mass_t


def below_x(k):
    return -splitting / 2 - float(lower_band(k, curv, curv, coupling, splitting))


# three X points, two spins, circular cross-section of the filled region
area_integral = 2 * quad(lambda k: np.pi * below_x(k) / curv_t, 0, k1)[0]
density = 3 * 2 / (2 * np.pi)**3 * area_integral            # nm^-3
n_grid = 160
kz = (np.arange(n_grid) + 0.5) * k1 / n_grid
kt_max = np.sqrt(depth / curv_t) * 1.01
kx = (np.arange(n_grid) + 0.5) * kt_max / n_grid
ez = lower_band(kz, curv, curv, coupling, splitting) + splitting / 2
et = curv_t * (kx[:, None]**2 + kx[None, :]**2)
states = sum(np.count_nonzero(et + ee < 0) for ee in ez)
volume = 8 * states * (k1 / n_grid) * (kt_max / n_grid)**2
assert abs(volume / area_integral - 1) < 0.02               # grid counting

depth_plus = find_minimum(1.05 * curv, 0.95 * curv, coupling, splitting)[1]
depth_minus = find_minimum(0.95 * curv, 1.05 * curv, coupling, splitting)[1]

field = 0.1                                  # V/nm, equal to 1 MV/cm
tunnel = np.exp(-np.pi * splitting**2 / (4 * coupling * field))


def split_hamiltonian(k):
    return np.array([[splitting / 2, coupling * k],
                     [coupling * k, -splitting / 2]])


k_far = 15.0      # far enough for the asymptotic transition probability
start = np.linalg.eigh(split_hamiltonian(-k_far))[1][:, 0].astype(complex)
sol = solve_ivp(lambda k, y: -1j * (split_hamiltonian(k) @ y) / field,
                (-k_far, k_far), start, method="DOP853", rtol=1e-9, atol=1e-11)
upper = np.linalg.eigh(split_hamiltonian(k_far))[1][:, 1]
tunnel_num = abs(upper @ sol.y[:, -1])**2
assert abs(tunnel_num / tunnel - 1) < 0.03   # finite sweep leaves about 1 %

print("EXAMPLE, rough values in the regime of GaP")
print(f"mass m_A = {mass_a:.2f} m0; transverse mass = {mass_t:.2f} m0")
print(f"coupling P = {coupling:.3f} eV nm; splitting D = {splitting:.3f} eV")
print(f"lattice constant = {lattice:.3f} nm")
print(f"hbar^2/(2 m0) = {HB:.5f} eV nm^2")
print(f"curvature A = {curv:.5f} eV nm^2")
print(f"critical splitting Dc = P^2/A = {crit:.4f} eV")
print(f"D/Dc = {ratio:.4f}")
print(f"minimum k0 = {k0:.4f} 1/nm")
print(f"k0 / (2 pi/a) = {k0 * lattice / (2 * np.pi):.4f}")
print(f"return to X energy k1 = {k1:.4f} 1/nm")
print(f"depth below X = {depth * 1e3:.3f} meV")
print(f"depth below X = {depth / HA:.3e} hartree")
print(f"longitudinal mass at minimum = {mass_min:.3f} m0")
print(f"longitudinal mass at X = {mass_x:.3f} m0")
print("NEGLECTED EFFECTS")
for temp in (300, 77):
    print(f"kT at {temp} K = {KB * temp * 1e3:.2f} meV; "
          f"partition ratio = {thermal_ratio(temp):.3f}")
print(f"density filling wells to X level = {density * 1e21:.3e} cm^-3")
print(f"depth, A_low +5 %, A_up -5 % = {depth_plus * 1e3:.3f} meV")
print(f"depth, A_low -5 %, A_up +5 % = {depth_minus * 1e3:.3f} meV")
print(f"field = {field * 10:.1f} MV/cm")
print(f"tunnelling per passage, formula = {tunnel:.3e}")
print(f"tunnelling per passage, integrated = {tunnel_num:.3e}")
print("MODEL CRYSTAL, round form factors, GaP-like at unit scale")
print(f"cell = {cell:.1f} bohr; plane waves = {len(waves)}")
print("symmetric form factors (Ry), by |G|^2:", SYM)
print("antisymmetric form factors (Ry), by |G|^2:", ANTI)
print(f"diamond-limit slope P = {slopes[1]:.5f} hartree bohr")
print("curvatures A_low, A_up in units of hbar^2/(2 m0)")
for s, d_ev, al, au, crit_ratio, full, two in crystal_rows:
    print(f"antisymmetric scale {s:.2f}: D = {d_ev:.4f} eV, "
          f"A_low = {al:.4f}, A_up = {au:.4f}")
    print(f"  P^2/(A_low D) = {crit_ratio:.4f}; depth: full band "
          f"{full:.2f} meV, two-band {two:.2f} meV")
print("done: every assertion held")
```

Printed output:

```
EXAMPLE, rough values in the regime of GaP
mass m_A = 0.90 m0; transverse mass = 0.25 m0
coupling P = 0.135 eV nm; splitting D = 0.350 eV
lattice constant = 0.545 nm
hbar^2/(2 m0) = 0.03810 eV nm^2
curvature A = 0.04233 eV nm^2
critical splitting Dc = P^2/A = 0.4305 eV
D/Dc = 0.8130
minimum k0 = 0.9285 1/nm
k0 / (2 pi/a) = 0.0805
return to X energy k1 = 1.3791 1/nm
depth below X = 3.764 meV
depth below X = 1.383e-04 hartree
longitudinal mass at minimum = 2.654 m0
longitudinal mass at X = -3.912 m0
NEGLECTED EFFECTS
kT at 300 K = 25.85 meV; partition ratio = 0.757
kT at 77 K = 6.64 meV; partition ratio = 1.012
density filling wells to X level = 2.840e+18 cm^-3
depth, A_low +5 %, A_up -5 % = 2.409 meV
depth, A_low -5 %, A_up +5 % = 5.371 meV
field = 1.0 MV/cm
tunnelling per passage, formula = 8.033e-04
tunnelling per passage, integrated = 7.964e-04
MODEL CRYSTAL, round form factors, GaP-like at unit scale
cell = 10.3 bohr; plane waves = 92
symmetric form factors (Ry), by |G|^2: {3: -0.22, 8: 0.04, 11: 0.07}
antisymmetric form factors (Ry), by |G|^2: {3: 0.1, 4: 0.06, 11: 0.02}
diamond-limit slope P = 0.10797 hartree bohr
curvatures A_low, A_up in units of hbar^2/(2 m0)
antisymmetric scale 0.25: D = 0.0965 eV, A_low = 1.3094, A_up = 1.1460
  P^2/(A_low D) = 4.8891; depth: full band 83.31 meV, two-band 82.15 meV
antisymmetric scale 0.50: D = 0.1957 eV, A_low = 1.3946, A_up = 1.0770
  P^2/(A_low D) = 2.0892; depth: full band 34.80 meV, two-band 38.25 meV
antisymmetric scale 1.00: D = 0.4089 eV, A_low = 1.5390, A_up = 0.9729
  P^2/(A_low D) = 0.6734; depth: full band 0.00 meV, two-band 0.00 meV
antisymmetric scale 2.00: D = 0.8529 eV, A_low = 1.5772, A_up = 0.8586
  P^2/(A_low D) = 0.1462; depth: full band 0.00 meV, two-band 0.00 meV
done: every assertion held
```
